# Why a 1s Hole Cannot Decay to the 2p⁻² ³P Term: verification in Python

```python
"""
Result under test: in pure LS coupling a 1s hole (2S, even) of a closed-shell
atom cannot decay by the Coulomb repulsion to the ion term 2p^-2 3P.
Allowed partial widths (Hartree units, energy-normalised continuum):
    width(1D) = (4 pi/3) R_d^2,   width(1S) = (2 pi/3) R_s^2,   width(3P) = 0
R_l  : radial integral R^1(1s, continuum l; 2p, 2p)
F2   : Slater integral F^2(2p,2p);  zeta : spin-orbit constant of the 2p shell
Spin-orbit coupling lends 3P2 some 1D2 character and 3P0 some 1S0 character.
"""
from functools import lru_cache
from math import factorial, pi, sqrt

import numpy as np
from mpmath import coulombf
from pyscf import ao2mo, gto, scf
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.special import lpmv
from sympy.physics.wigner import clebsch_gordan

EV = sc.value('Hartree energy in eV')
ALPHA = sc.fine_structure
FIELD_MV_CM = sc.value('atomic unit of electric field') / 1e8

# ---------- angular integrals by quadrature ----------
X, W = np.polynomial.legendre.leggauss(24)


def theta_part(l, m):
    n = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - n)/factorial(l + n))
    sign = (-1)**n if m < 0 else 1
    return sign*norm*lpmv(n, l, X)


@lru_cache(maxsize=None)
def gaunt(l1, m1, k, q, l2, m2):
    """Integral of conj(Y_l1m1) Y_kq Y_l2m2 over the sphere."""
    if abs(q) > k or m1 != q + m2:
        return 0.0
    f = theta_part(l1, m1)*theta_part(k, q)*theta_part(l2, m2)
    return float(2*pi*np.sum(W*f))


def coulomb(a, b, c, d, radial):
    """<ab|1/r12|cd>, orbitals (l, m), radial = {k: R^k}."""
    total = 0.0
    for k, rk in radial.items():
        s = sum((-1)**q*gaunt(*a, k, -q, *c)*gaunt(*b, k, q, *d)
                for q in range(-k, k + 1))
        total += rk*4*pi/(2*k + 1)*s
    return total


# Direct term alone, on pairs coupled to L: no antisymmetry is used here.
direct_strength = {}
for L in (0, 1, 2):
    strength = 0.0
    for M in range(-L, L + 1):
        for l in range(5):
            for m in range(-l, l + 1):
                amp = 0.0
                for m1 in (-1, 0, 1):
                    m2 = M - m1
                    if abs(m2) <= 1:
                        cg = float(clebsch_gordan(1, 1, L, m1, m2, M))
                        amp += cg*coulomb((0, 0), (l, m), (1, m1), (1, m2),
                                          {1: 1.0})
                strength += amp**2
    direct_strength[L] = strength
    expected = float(clebsch_gordan(1, 1, L, 0, 0, 0))**2
    assert abs(strength - expected) < 1e-12
direct_d = coulomb((0, 0), (2, 1), (1, 1), (1, 0), {1: 1.0})
exchange_d = coulomb((0, 0), (2, 1), (1, 0), (1, 1), {1: 1.0})
assert abs(direct_d) > 0.05 and abs(direct_d - exchange_d) < 1e-12

# ---------- Fock space of the 2p shell ----------
modes = [(m, s) for m in (-1, 0, 1) for s in (-0.5, 0.5)]
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
C = []
for i in range(6):
    op = np.eye(1)
    for j in range(6):
        factor = np.diag([1.0, -1.0]) if j < i else np.eye(2)
        op = np.kron(op, lower if j == i else factor)
    C.append(op)
full_shell = np.zeros(64)
full_shell[63] = 1.0
number = sum(np.diag(c.T @ c) for c in C)
sector = np.where(np.abs(number - 4) < 1e-9)[0]


def restrict(op):
    return op[np.ix_(sector, sector)]


def one_body(h):
    return restrict(sum(h[i, j]*C[i].T @ C[j]
                        for i in range(6) for j in range(6) if h[i, j] != 0))


lz = np.diag([m for m, s in modes]).astype(float)
sz = np.diag([s for m, s in modes])
lp, sp = np.zeros((6, 6)), np.zeros((6, 6))
for i, (mi, si) in enumerate(modes):
    for j, (mj, sj) in enumerate(modes):
        if si == sj and mi == mj + 1:
            lp[i, j] = sqrt(2 - mj*(mj + 1))
        if mi == mj and si == sj + 1:
            sp[i, j] = 1.0


def squared(hz, hp):
    z, p = one_body(hz), one_body(hp)
    return z @ z + z + p.T @ p


L2, S2, J2 = squared(lz, lp), squared(sz, sp), squared(lz + sz, lp + sp)
spin_orbit = one_body(lz @ sz + 0.5*(lp @ sp.T + lp.T @ sp))

repulsion = np.zeros((64, 64))
for a, (ma, sa) in enumerate(modes):
    for b, (mb, sb) in enumerate(modes):
        for c, (mc, s3) in enumerate(modes):
            for d, (md, s4) in enumerate(modes):
                if sa == s3 and sb == s4 and ma + mb == mc + md:
                    v = coulomb((1, ma), (1, mb), (1, mc), (1, md), {2: 1.0})
                    repulsion += 0.5*v*(C[a].T @ C[b].T @ C[d] @ C[c])
repulsion = restrict(repulsion)      # in units of F2


def decay_amplitudes(radial_by_l):
    """Rows: continuum (l, m, spin); columns: 2p^4 determinants.
    The 1s hole is filled by an electron of spin +1/2."""
    rows = []
    for l, radial in radial_by_l.items():
        for m in range(-l, l + 1):
            for s in (-0.5, 0.5):
                vec = np.zeros(64)
                for a in range(6):
                    for b in range(a + 1, 6):
                        (ma, sa), (mb, sb) = modes[a], modes[b]
                        v = 0.0
                        if sa == 0.5 and sb == s:
                            v += coulomb((0, 0), (l, m), (1, ma), (1, mb),
                                         radial)
                        if sb == 0.5 and sa == s:
                            v -= coulomb((0, 0), (l, m), (1, mb), (1, ma),
                                         radial)
                        vec += v*(C[b] @ (C[a] @ full_shell))
                rows.append(vec[sector])
    return np.array(rows)


def widths(amplitudes, states):
    return 2*pi*np.sum((amplitudes @ states)**2, axis=0)


term_energy, term_states = np.linalg.eigh(repulsion)
expect = lambda op, v: np.einsum('if,ij,jf->f', v, op, v)
assert np.allclose(expect(L2, term_states), [2]*9 + [6]*5 + [0], atol=1e-9)
assert np.allclose(expect(S2, term_states), [2]*9 + [0]*6, atol=1e-9)
gap_D = term_energy[9] - term_energy[0]
gap_S = term_energy[14] - term_energy[0]
assert abs(gap_D - 6/25) < 1e-10 and abs(gap_S - 15/25) < 1e-10

# Ban for arbitrary radial integrals of all multipoles and partial waves.
rng = np.random.default_rng(1)
arbitrary = {l: {k: rng.uniform(0.5, 1.5) for k in range(5)} for l in range(5)}
test_width = widths(decay_amplitudes(arbitrary), term_states)
assert test_width[:9].max() < 1e-20
assert test_width[9:].min() > 1e-3

# ---------- complete 1/r12 integrals in a Gaussian basis ----------


def gaussian_strengths(field):
    """Squared amplitudes summed over empty orbitals and hole-pair states."""
    mol = gto.M(atom='Ne 0 0 0', basis='cc-pvtz', verbose=0)
    mf = scf.RHF(mol)
    h = mf.get_hcore() + field*mol.intor('int1e_r')[2]
    mf.get_hcore = lambda *args: h
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 100
    mf.kernel()
    assert mf.converged
    c = mf.mo_coeff
    sets = (c[:, :1], c[:, 1:5], c[:, 5:], c[:, 1:5])
    t = ao2mo.kernel(mol, sets, compact=False).reshape(4, -1, 4)
    minus, plus = t - t.transpose(2, 1, 0), t + t.transpose(2, 1, 0)
    return {'pp3': 0.75*np.sum(minus[1:, :, 1:]**2),
            'pp1': 0.25*np.sum(plus[1:, :, 1:]**2),
            'sp3': 1.5*np.sum(minus[0, :, 1:]**2),
            'sp1': 0.5*np.sum(plus[0, :, 1:]**2)}


FIELD = 0.01
g0, g1, g2 = (gaussian_strengths(f) for f in (0.0, FIELD, 2*FIELD))
assert g0['pp3'] < 1e-12*g0['pp1']
assert g0['sp3'] > 1e-3*g0['pp1'] and g0['sp1'] > 1e-3*g0['pp1']
assert g1['pp3'] > 1e-9*g1['pp1']
field_growth = g2['pp3']/g1['pp3']
assert abs(field_growth - 4) < 0.2

# ---------- radial atom ----------
r = np.logspace(-5, np.log10(40.0), 4000)
lnr = np.log(r)


def cum(f):
    return cumulative_trapezoid(f*r, lnr, initial=0)


def slater(k, f, g):
    inner, outer = cum(f*r**k), cum(f/r**(k + 1))
    y = inner/r**(k + 1) + r**k*(outer[-1] - outer)
    return cum(g*y)[-1]


def solve_atom(element, lmax):
    basis = [b for b in gto.basis.load('def2-qzvp', element) if b[0] <= lmax]
    mol = gto.M(atom=element + ' 0 0 0', basis={element: basis}, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-10, 100
    mf.kernel()
    assert mf.converged and np.ptp(mf.mo_energy[2:5]) < 1e-5
    z = mol.nelectron
    points = np.column_stack([0*r, 0*r, r])
    psi = mol.eval_gto('GTOval_sph', points) @ mf.mo_coeff[:, :z//2]
    p1s, p2s = (r*sqrt(4*pi)*psi[:, i] for i in (0, 1))
    p2p = r*sqrt(4*pi/3)*np.linalg.norm(psi[:, 2:5], axis=1)
    density = 8*pi*r**2*np.sum(psi**2, axis=1)
    assert abs(cum(p2p**2)[-1] - 1) < 1e-4
    assert abs(cum(density)[-1] - z) < 1e-3
    f2 = slater(2, p2p**2, p2p**2)
    pp = mf.mo_coeff[:, 2:5]
    eri = ao2mo.kernel(mol, pp, compact=False).reshape(3, 3, 3, 3)
    assert abs(eri[0, 1, 0, 1]/(3/25*f2) - 1) < 1e-3
    others = cum(density - p2p**2)
    zeta = ALPHA**2/2*cum(p2p**2*(z - others)/r**3)[-1]
    return dict(z=z, p1s=p1s, p2s=p2s, p2p=p2p, density=density,
                f2=f2, zeta=zeta)


def continuum(charge, l, energy):
    """Energy-normalised radial wave in the potential -charge(r)/r."""
    sel = (r >= 1e-4) & (r <= 20.0)
    t = r[sel]
    z0 = charge(t[0])
    start = [1 - z0*t[0]/(l + 1), (l + 1)/t[0] - z0*(l + 2)/(l + 1)]

    def rhs(x, y):
        return [y[1], (l*(l + 1)/x**2 - 2*charge(x)/x - 2*energy)*y[0]]

    sol = solve_ivp(rhs, (t[0], t[-1]), start, method='DOP853', t_eval=t,
                    rtol=1e-9, atol=1e-9)
    assert sol.success
    w = sqrt(2*energy + 2*charge(t[-1])/t[-1] - l*(l + 1)/t[-1]**2)
    size = sqrt(sol.y[0, -1]**2 + (sol.y[1, -1]/w)**2)
    wave = np.zeros_like(r)
    wave[sel] = sol.y[0]*sqrt(2/(pi*w))/size
    return wave


E_AUGER_EV = 800.0                   # rough electron energy, an input
energy = E_AUGER_EV/EV
k_wave = sqrt(2*energy)
for l in (0, 2):
    wave = continuum(lambda x: 2.0, l, energy)
    for target in (0.5, 2.0, 7.0):
        i = np.argmin(abs(r - target))
        exact = sqrt(2/(pi*k_wave))*float(coulombf(l, -2/k_wave, k_wave*r[i]))
        assert abs(wave[i] - exact) < 3e-4

ne = solve_atom('Ne', 1)
ion_density = ne['density'] - 2*ne['p2p']**2
outside = cum(ion_density/r)
charge_grid = ne['z'] - cum(ion_density) - r*(outside[-1] - outside)
assert abs(charge_grid[-1] - 2) < 2e-3
charge_spline = CubicSpline(lnr, charge_grid)
ion_charge = lambda x: float(charge_spline(np.log(x)))


def auger_radial(e):
    result = {}
    for l in (0, 2):
        wave = continuum(ion_charge, l, e)
        if l == 0:                   # make it orthogonal to the bound s shells
            o1, o2 = (cum(wave*ne[s])[-1] for s in ('p1s', 'p2s'))
            wave = wave - o1*ne['p1s'] - o2*ne['p2s']
        result[l] = slater(1, ne['p1s']*ne['p2p'], wave*ne['p2p'])
    return abs(result[0]), abs(result[2])


R_s, R_d = auger_radial(energy)
formula_S, formula_D = 2*pi/3*R_s**2, 4*pi/3*R_d**2
amps = decay_amplitudes({0: {1: R_s}, 2: {1: R_d}})
pure = widths(amps, term_states)
assert abs(pure[9:14].sum()/formula_D - 1) < 1e-9
assert abs(pure[14]/formula_S - 1) < 1e-9
assert pure[:9].sum() < 1e-20
R_s_hi, R_d_hi = auger_radial(1.05*energy)

# ---------- spin-orbit leakage ----------


def mixed_levels(f2, zeta):
    e, v = np.linalg.eigh(f2*repulsion + zeta*spin_orbit)
    jj, singlet = expect(J2, v), 1 - expect(S2, v)/2
    group = {J: [i for i in range(9) if abs(jj[i] - J*(J + 1)) < 1e-5]
             for J in (0, 1, 2)}
    assert [len(group[J]) for J in (0, 1, 2)] == [1, 3, 5]
    weight = {J: np.mean(singlet[group[J]]) for J in group}
    for J, coupling, gap in ((2, zeta/sqrt(2), 6*f2/25 + zeta/2),
                             (0, sqrt(2)*zeta, 15*f2/25 - zeta)):
        w = (1 - gap/sqrt(gap**2 + 4*coupling**2))/2
        assert abs(weight[J] - w) < 1e-10
    assert abs(weight[1]) < 1e-10
    return v, group, weight


states, group, weight = mixed_levels(ne['f2'], ne['zeta'])
mixed = widths(amps, states)
leak = {J: mixed[group[J]].sum() for J in group}
assert abs(leak[2]/(weight[2]*formula_D) - 1) < 1e-6
assert abs(leak[0]/(weight[0]*formula_S) - 1) < 1e-6
assert leak[1] < 1e-12*formula_D
assert abs(mixed.sum()/(formula_D + formula_S) - 1) < 1e-9

# ---------- output ----------
print('ANGULAR PART (radial integral set to 1)')
for L in (0, 1, 2):
    print(f'direct-term strength, pair L={L}: {direct_strength[L]:.6f}')
print(f'parallel spins, m=1 and 0, to d wave: direct   {direct_d:.6f}')
print(f'parallel spins, m=1 and 0, to d wave: exchange {exchange_d:.6f}')
print(f'term gaps above 3P: 1D {gap_D:.4f} F2, 1S {gap_S:.4f} F2')
print('GAUSSIAN-BASIS TEST, neon, cc-pVTZ (summed squares, Hartree^2)')
print(f"2p2p triplet {g0['pp3']:.1e}, 2p2p singlets {g0['pp1']:.4e}")
print(f"2s2p triplet {g0['sp3']:.4e}, 2s2p singlet {g0['sp1']:.4e}")
print(f'control field: {FIELD*FIELD_MV_CM:.1f} MV/cm')
print(f"2p2p triplet/singlet ratio in field: {g1['pp3']/g1['pp1']:.2e}")
print(f'triplet growth when field doubles: {field_growth:.3f}')
print('NEON EXAMPLE')
print(f'electron energy (rough input): {E_AUGER_EV:.0f} eV')
print(f'electron wave number: {k_wave:.3f} 1/bohr')
print(f"F2(2p,2p): {ne['f2']*EV:.3f} eV")
print(f"spin-orbit constant zeta: {ne['zeta']*EV*1e3:.1f} meV")
print(f"1D above 3P: {gap_D*ne['f2']*EV:.3f} eV")
print(f"1S above 3P: {gap_S*ne['f2']*EV:.3f} eV")
print(f'R_s: {R_s:.5f} Hartree^(1/2)')
print(f'R_d: {R_d:.5f} Hartree^(1/2)')
print(f'LS width to 1D: {formula_D*EV*1e3:.2f} meV')
print(f'LS width to 1S: {formula_S*EV*1e3:.2f} meV')
print(f'LS width to 3P: {pure[:9].sum()*EV*1e3:.1e} meV')
print(f'1D width at 5% higher energy: {4*pi/3*R_d_hi**2*EV*1e3:.2f} meV')
print(f'1S width at 5% higher energy: {2*pi/3*R_s_hi**2*EV*1e3:.2f} meV')
print('with spin-orbit coupling in the ion:')
for J in (2, 1, 0):
    print(f'width to 3P{J}: {leak[J]*EV*1e6:.3f} micro-eV')
fraction = sum(leak.values())/mixed.sum()
print(f'3P share of all 2p2p decay: {fraction:.2e}')
print('SINGLET WEIGHT IN TRIPLET LEVELS (percent)')
for element, lmax in (('Ne', 1), ('Mg', 1), ('Ar', 1), ('Zn', 2)):
    atom = ne if element == 'Ne' else solve_atom(element, lmax)
    w = mixed_levels(atom['f2'], atom['zeta'])[2]
    print(f"{element}: F2 {atom['f2']*EV:.2f} eV, zeta {atom['zeta']*EV:.3f} eV,"
          f" 3P2 {100*w[2]:.4f}, 3P0 {100*w[0]:.4f}")
print('all assertions hold')
```

Printed output:

```
ANGULAR PART (radial integral set to 1)
direct-term strength, pair L=0: 0.333333
direct-term strength, pair L=1: 0.000000
direct-term strength, pair L=2: 0.666667
parallel spins, m=1 and 0, to d wave: direct   0.258199
parallel spins, m=1 and 0, to d wave: exchange 0.258199
term gaps above 3P: 1D 0.2400 F2, 1S 0.6000 F2
GAUSSIAN-BASIS TEST, neon, cc-pVTZ (summed squares, Hartree^2)
2p2p triplet 2.9e-32, 2p2p singlets 2.8141e-02
2s2p triplet 1.7956e-02, 2s2p singlet 8.0096e-04
control field: 51.4 MV/cm
2p2p triplet/singlet ratio in field: 1.13e-05
triplet growth when field doubles: 4.000
NEON EXAMPLE
electron energy (rough input): 800 eV
electron wave number: 7.668 1/bohr
F2(2p,2p): 11.636 eV
spin-orbit constant zeta: 64.1 meV
1D above 3P: 2.793 eV
1S above 3P: 6.982 eV
R_s: 0.00964 Hartree^(1/2)
R_d: 0.02465 Hartree^(1/2)
LS width to 1D: 69.27 meV
LS width to 1S: 5.30 meV
LS width to 3P: 1.2e-28 meV
1D width at 5% higher energy: 64.37 meV
1S width at 5% higher energy: 4.87 meV
with spin-orbit coupling in the ion:
width to 3P2: 17.802 micro-eV
width to 3P1: 0.000 micro-eV
width to 3P0: 0.909 micro-eV
3P share of all 2p2p decay: 2.51e-04
SINGLET WEIGHT IN TRIPLET LEVELS (percent)
Ne: F2 11.64 eV, zeta 0.064 eV, 3P2 0.0257, 3P0 0.0171
Mg: F2 16.65 eV, zeta 0.182 eV, 3P2 0.0991, 3P0 0.0689
Ar: F2 30.99 eV, zeta 1.446 eV, 3P2 1.5001, 3P0 1.3648
Zn: F2 58.93 eV, zeta 15.302 eV, 3P2 14.5205, 3P0 28.9800
all assertions hold
```
